# Spin zeros of Shubnikov-de Haas oscillations in a tilted field: test program

```python
# Result under test: for a two-dimensional electron gas in a tilted field the
# fundamental Shubnikov-de Haas amplitude vanishes when
#     s = |g| m*/m_e = (2k+1) cos(theta),  k = 0, 1, 2, ...
# The first zero on tilting from theta = 0 has 2k-1 < s <= 2k+1, and two
# consecutive zeros give s = 2/(1/cos(theta2) - 1/cos(theta1)).
# theta: angle between field and film normal; gap: Zeeman splitting divided by
# the cyclotron energy, s/(2 cos(theta)); width: Lorentzian half width of a
# level divided by the cyclotron energy. Energies in the level sums are in
# units of the cyclotron energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

e, hbar, h = const.e, const.hbar, const.h
m_e, k_B = const.m_e, const.k
mu_B = const.physical_constants["Bohr magneton"][0]
meV = 1e-3 * e


def ladders(energy, gap, width_up, width_down, n_side=400):
    """Density of states and state count from an explicit sum over levels."""
    centres = np.arange(-n_side, n_side + 1) + 0.5
    density = np.zeros_like(energy)
    count = np.zeros_like(energy)
    for shift, width in ((gap / 2, width_up), (-gap / 2, width_down)):
        d = energy[:, None] - centres[None, :] - shift
        density += np.sum(width / np.pi / (d**2 + width**2), axis=1)
        count += np.sum(np.arctan(d / width) / np.pi, axis=1)
    return density, count


GRID = np.arange(64) / 64


def harmonic(gap, width, p=1, power=1):
    """Cosine coefficient p of (density of states / its mean)**power."""
    density = ladders(GRID, gap, width, width)[0] / 2
    return 2 * np.mean(density**power * np.cos(2 * np.pi * p * GRID))


# --- harmonics of the level sum against the derived spin factor
for s in (0.6, 2.5, 3.7):
    for angle in (0.0, 25.0, 50.0):
        gap = s / (2 * np.cos(np.radians(angle)))
        for p in (1, 2):
            derived = (2 * (-1)**p * np.exp(-2 * np.pi * p * 0.2)
                       * np.cos(np.pi * p * gap))
            assert abs(harmonic(gap, 0.2, p) - derived) < 1e-5


# --- zeros found by tilting, using a signal quadratic in the level density
def first_two_zeros(s):
    signal = lambda u: harmonic(s * u / 2, 0.3, power=2)
    u_grid = np.arange(1.0, 6.0, 0.0437)
    values = [signal(u) for u in u_grid]
    found = []
    for i in range(len(u_grid) - 1):
        if values[i] * values[i + 1] < 0:
            found.append(brentq(signal, u_grid[i], u_grid[i + 1]))
        if len(found) == 2:
            break
    return np.arccos(1 / np.array(found))


for s in (0.6, 0.9, 1.4, 2.5, 3.7):
    t1, t2 = first_two_zeros(s)
    k = sum(odd < s for odd in (1, 3, 5, 7))
    assert abs((2 * k + 1) * np.cos(t1) - s) < 1e-4
    assert abs(2 / (1 / np.cos(t2) - 1 / np.cos(t1)) - s) < 1e-3
    # The fundamental of the level density itself carries an extra minus sign.
    assert np.sign(-harmonic(s / 2, 0.3)) == (-1)**k


# --- fixed electron density: Fourier analysis in filling, not in energy
def fixed_density_fundamental(gap, width):
    density, count = ladders(np.arange(256) / 256, gap, width, width, 2000)
    return abs(np.mean(density**2 * np.exp(-1j * np.pi * count))) / 2


assert fixed_density_fundamental(1.5, 0.15) < 1e-3
assert fixed_density_fundamental(1.3, 0.15) > 0.05

# --- worked example: chosen readings and round model parameters
theta1_deg, theta2_deg = 33.6, 60.0
B_perp, density_cm2, temperature = 6.0, 4e12, 0.1
mobility_cm2, mass_ratio = 2000.0, 1.25
reading_error_deg = 0.3
theta1, theta2 = np.radians([theta1_deg, theta2_deg])
c1, c2 = np.cos([theta1, theta2])
odd_estimate = 2 * c2 / (c1 - c2)
k_found = int(round((odd_estimate - 1) / 2))
s_found = (2 * k_found + 1) * c1
s_two_zeros = 2 / (1 / c2 - 1 / c1)
g_found = s_found / mass_ratio
check1, check2 = np.degrees(first_two_zeros(s_found))
assert abs(check1 - theta1_deg) < 0.01 and abs(check2 - theta2_deg) < 0.1

delta = np.radians(reading_error_deg)
error_index = (2 * k_found + 1) * np.sin(theta1) * delta
direct = (2 * k_found + 1) * (np.cos(theta1 - delta)
                              - np.cos(theta1 + delta)) / 2
assert abs(error_index / direct - 1) < 1e-4
pair = lambda a, b: 2 / (1 / np.cos(b) - 1 / np.cos(a))
error_pair = np.hypot(pair(theta1 + delta, theta2) - pair(theta1 - delta, theta2),
                      pair(theta1, theta2 + delta)
                      - pair(theta1, theta2 - delta)) / 2

mass = mass_ratio * m_e
n = density_cm2 * 1e4
cyclotron = hbar * e * B_perp / mass
fermi = np.pi * hbar**2 * n / mass
X = 2 * np.pi**2 * k_B * temperature / cyclotron
thermal = lambda x: x / np.sinh(x)
for x in (X, 2.0):
    integral = quad(lambda y: np.cos(x * y / np.pi) / (4 * np.cosh(y / 2)**2),
                    -50, 50, limit=300)[0]
    assert abs(integral - thermal(x)) < 1e-7
mu_field = mobility_cm2 * 1e-4 * B_perp
dingle = np.exp(-np.pi / mu_field)
width = 1 / (2 * mu_field)
gap0 = s_found / 2
spin0 = np.cos(np.pi * gap0)
assert abs(-harmonic(gap0, width) / 2 - dingle * spin0) < 1e-5
fundamental0 = 2 * thermal(X) * dingle * abs(spin0)
second_at_zero = (2 * thermal(2 * X) * dingle**2
                  * abs(np.cos(2 * np.pi * s_found / (2 * c1))))
T_tenth = (brentq(lambda x: thermal(x) - 0.1, 1, 10)
           * cyclotron / (2 * np.pi**2 * k_B))

# --- spin polarization from Fermi populations at the second zero
B_total2 = B_perp / c2
zeeman2 = g_found * mu_B * B_total2
kT = k_B * temperature
population = lambda shift: (mass * kT / (2 * np.pi * hbar**2)
                            * np.logaddexp(0, (fermi + shift) / kT))
difference = population(zeeman2 / 2) - population(-zeeman2 / 2)
assert abs(difference / (s_found * e * B_total2 / (2 * h)) - 1) < 1e-6
polarization = difference / n

# --- parallel field acting on the orbit in a parabolic well
well_meV = 15.0
w0 = well_meV * meV / hbar


def orbital_ratio(angle):
    """Lower mode frequency over the ideal cyclotron frequency."""
    wz = e * B_perp / mass
    wx = wz * np.tan(angle)
    motion = np.array([[0, -wz, 0, 0], [wz, 0, -wx, 0],
                       [0, wx, 0, -w0], [0, 0, w0, 0]])
    return np.min(np.abs(np.linalg.eigvals(motion).imag)) / wz


for angle in (theta1, theta2):
    wx = e * B_perp * np.tan(angle) / mass
    assert abs((1 - orbital_ratio(angle)) / (wx**2 / (2 * w0**2)) - 1) < 0.03
orbital1 = 1 - orbital_ratio(theta1)
orbital2 = 1 - orbital_ratio(theta2)
well_rms = np.sqrt(hbar / (2 * mass * w0))


# --- Rashba splitting, for positive g: spin precession around one cyclotron orbit
def precession_factor(s, angle, rashba, steps=400):
    """Half the trace of the spin evolution; rashba = splitting/cyclotron."""
    step = 2 * np.pi / steps
    evolution = np.eye(2, dtype=complex)
    for phi in (np.arange(steps) + 0.5) * step:
        hx = s * np.tan(angle) / 4 + rashba * np.sin(phi) / 2
        hy = -rashba * np.cos(phi) / 2
        hz = s / 4
        size = np.sqrt(hx**2 + hy**2 + hz**2)
        generator = np.array([[hz, hx - 1j * hy], [hx + 1j * hy, -hz]]) / size
        evolution = (np.cos(size * step) * np.eye(2)
                     - 1j * np.sin(size * step) * generator) @ evolution
    return np.trace(evolution).real / 2


def quantum_factor(s, angle, rashba, centre=60.0, levels=140):
    """Same factor from diagonalized Landau levels in a tilted field."""
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    raise_spin = np.array([[0, 1], [0, 0]])
    sz, sx = np.diag([1, -1]), np.array([[0, 1], [1, 0]])
    orbit = np.diag(np.arange(levels) + 0.5)
    H = np.kron(orbit, np.eye(2)).astype(complex)
    H += np.kron(np.eye(levels), s / 4 * (sz + np.tan(angle) * sx))
    coupling = 1j * rashba / (2 * np.sqrt(centre)) * np.kron(lower, raise_spin)
    H += coupling + coupling.conj().T
    energies = np.linalg.eigvalsh(H)
    weight = np.exp(-(energies - centre)**2 / 8)
    return -np.sum(weight * np.cos(2 * np.pi * energies)) / np.sum(weight)


tilt = np.radians(40)
assert abs(precession_factor(2.5, tilt, 0) - np.cos(np.pi * 1.25 / np.cos(tilt))) < 1e-6
for r in (0.2, 0.6):
    assert abs(precession_factor(2.5, tilt, r) - quantum_factor(2.5, tilt, r)) < 0.02
assert abs(precession_factor(2.5, tilt, 0.6) - precession_factor(2.5, tilt, 0)) > 0.05
rashba_meV = (0.05, 0.10)
rashba_angles = [brentq(lambda t: precession_factor(s_found, t, v * meV / cyclotron),
                        0, np.radians(50)) for v in rashba_meV]
rashba_limit = brentq(lambda r: precession_factor(s_found, 0, r), 0, 0.6) * cyclotron / meV

# --- anisotropic g: in-plane value larger than the perpendicular value
g_ratio = 1.05


def anisotropic_gap(angle):
    c, q = np.cos(angle), g_ratio * np.sin(angle)
    low, high = np.linalg.eigvalsh(np.array([[c, q], [q, -c]]) / 2)
    return s_found / (2 * c) * (high - low)


apparent = []
for k in (k_found, k_found + 1):
    t = brentq(lambda a: anisotropic_gap(a) - (k + 0.5), 0, np.radians(80))
    apparent.append((2 * k + 1) * np.cos(t))

# --- field-dependent product: the zero angle drifts with field
drift_per_T = 0.005


def drifting_zero(field, slope):
    def signal(t):
        s_field = s_found * (1 + slope * field / np.cos(t))
        return harmonic(s_field / (2 * np.cos(t)), 0.3)
    return np.degrees(brentq(signal, 0, np.radians(45)))


assert abs(drifting_zero(4, 0) - drifting_zero(8, 0)) < 1e-6
drift4, drift8 = drifting_zero(4, drift_per_T), drifting_zero(8, drift_per_T)
assert abs(drift4 - drift8) > 0.5


# --- unequal broadening turns the zero into a minimum
def unequal_amplitude(gap, width_up, width_down):
    density = ladders(GRID, gap, width_up, width_down)[0] / 2
    return 2 * abs(np.mean(density * np.exp(-2j * np.pi * GRID)))


w_up, w_down = 0.95 * width, 1.05 * width
a_up, a_down = np.exp(-2 * np.pi * w_up), np.exp(-2 * np.pi * w_down)
residual = unequal_amplitude(1.5, w_up, w_down) / (a_up + a_down)
assert abs(residual - (a_up - a_down) / (a_up + a_down)) < 1e-4
assert all(unequal_amplitude(x, w_up, w_down) > unequal_amplitude(1.5, w_up, w_down)
           for x in (1.45, 1.55))

print(f"first zero angle (input): {theta1_deg:.1f} deg")
print(f"second zero angle (input): {theta2_deg:.1f} deg")
print(f"cos(theta1), cos(theta2): {c1:.4f}, {c2:.4f}")
k = 0
while (2 * k + 1) * c1 > 2 * k - 1:
    candidate = (2 * k + 1) * c1
    next_angle = np.degrees(np.arccos(candidate / (2 * k + 3)))
    print(f"candidate k={k}: s={candidate:.3f}, next zero {next_angle:.1f} deg")
    k += 1
print(f"odd integer estimated from two zeros: {odd_estimate:.3f}")
print(f"selected k: {k_found}")
print(f"product s = g m*/m_e from theta1: {s_found:.3f}")
print(f"product s from two zeros without index: {s_two_zeros:.3f}")
print(f"product s from theta2 and next index: {(2*k_found+3)*c2:.3f}")
print(f"angle reading error (input): {reading_error_deg:.1f} deg")
print(f"error of s, theta1 with known index: {error_index:.3f}")
print(f"error of s, two-zero formula: {error_pair:.3f}")
print(f"rough mass ratio m*/m_e (input): {mass_ratio:.2f}")
print(f"g-factor for that mass: {g_found:.3f}")
print(f"perpendicular field (input): {B_perp:.1f} T")
print(f"total field at theta1, theta2: {B_perp/c1:.2f}, {B_total2:.2f} T")
print(f"electron density (input): {density_cm2:.1e} cm^-2")
print(f"temperature (input): {temperature:.2f} K")
print(f"quantum mobility (input): {mobility_cm2:.0f} cm2/Vs")
print(f"cyclotron energy: {cyclotron/meV:.3f} meV")
print(f"Fermi energy: {fermi/meV:.2f} meV")
print(f"Fermi energy / cyclotron energy: {fermi/cyclotron:.1f}")
print(f"thermal factor, Dingle factor: {thermal(X):.3f}, {dingle:.4f}")
print(f"spin factor at zero tilt: {spin0:.3f}")
print(f"relative DOS fundamental at zero tilt: {fundamental0:.4f}")
print(f"relative DOS second harmonic at theta1: {second_at_zero:.4f}")
print(f"temperature where thermal factor is 0.1: {T_tenth:.2f} K")
print(f"spin polarization at theta2: {100*polarization:.1f} %")
print(f"well level spacing (input): {well_meV:.1f} meV")
print(f"rms half-thickness of well state: {well_rms*1e9:.2f} nm")
print(f"orbital shift of s at theta1: {100*orbital1:.3f} %")
print(f"orbital shift of s at theta2: {100*orbital2:.3f} %")
for v, t in zip(rashba_meV, rashba_angles):
    print(f"Rashba {v:.2f} meV: zero {np.degrees(t):.2f} deg, "
          f"apparent s {(2*k_found+1)*np.cos(t):.3f}")
print(f"Rashba splitting moving first zero to 0 deg: {rashba_limit:.3f} meV")
print(f"in-plane/perpendicular g ratio (input): {g_ratio:.2f}")
print(f"apparent s at its two zeros: {apparent[0]:.3f}, {apparent[1]:.3f}")
print(f"assumed rise of s with total field: {100*drift_per_T:.1f} %/T")
print(f"zero at B_perp = 4 T, 8 T: {drift4:.2f}, {drift8:.2f} deg")
print(f"spin level widths / mean width: {w_up/width:.2f}, {w_down/width:.2f}")
print(f"residual / full fundamental at minimum: {100*residual:.1f} %")
print("done: every assertion held")
```

Running it gives:

```
first zero angle (input): 33.6 deg
second zero angle (input): 60.0 deg
cos(theta1), cos(theta2): 0.8329, 0.5000
candidate k=0: s=0.833, next zero 73.9 deg
candidate k=1: s=2.499, next zero 60.0 deg
candidate k=2: s=4.165, next zero 53.5 deg
candidate k=3: s=5.830, next zero 49.6 deg
candidate k=4: s=7.496, next zero 47.0 deg
candidate k=5: s=9.162, next zero 45.2 deg
odd integer estimated from two zeros: 3.004
selected k: 1
product s = g m*/m_e from theta1: 2.499
product s from two zeros without index: 2.502
product s from theta2 and next index: 2.500
angle reading error (input): 0.3 deg
error of s, theta1 with known index: 0.009
error of s, two-zero formula: 0.058
rough mass ratio m*/m_e (input): 1.25
g-factor for that mass: 1.999
perpendicular field (input): 6.0 T
total field at theta1, theta2: 7.20, 12.00 T
electron density (input): 4.0e+12 cm^-2
temperature (input): 0.10 K
quantum mobility (input): 2000 cm2/Vs
cyclotron energy: 0.556 meV
Fermi energy: 7.66 meV
Fermi energy / cyclotron energy: 13.8
thermal factor, Dingle factor: 0.985, 0.0729
spin factor at zero tilt: -0.708
relative DOS fundamental at zero tilt: 0.1018
relative DOS second harmonic at theta1: 0.0100
temperature where thermal factor is 0.1: 1.47 K
spin polarization at theta2: 9.1 %
well level spacing (input): 15.0 meV
rms half-thickness of well state: 1.43 nm
orbital shift of s at theta1: 0.030 %
orbital shift of s at theta2: 0.206 %
Rashba 0.05 meV: zero 33.20 deg, apparent s 2.510
Rashba 0.10 meV: zero 31.90 deg, apparent s 2.547
Rashba splitting moving first zero to 0 deg: 0.241 meV
in-plane/perpendicular g ratio (input): 1.05
apparent s at its two zeros: 2.535, 2.591
assumed rise of s with total field: 0.5 %/T
zero at B_perp = 4 T, 8 T: 31.52, 29.41 deg
spin level widths / mean width: 0.95, 1.05
residual / full fundamental at minimum: 13.0 %
done: every assertion held
```
